\section*{Harmonic-Mean Hopping and the Band-Bottom Mass of a Random Metal–Oxygen Chain}

\section{The decision: what to average}

Suppose that a calculation on a disordered oxide has produced an effective metal--metal hopping $J_n$ for each metal--oxygen--metal link, and one electron mass is wanted for a transport model. One may average $J_n$ and convert the result to a mass, or average $1/J_n$, which amounts to averaging the masses. The two choices differ. If the metal--oxygen couplings vary at random, they even shift the mass in opposite directions relative to an ordered chain with the mean coupling. For the chain treated here the second choice is right, provided that the on-site energies produced along with the hoppings are kept.

\section{Model and elimination of oxygen}

Metal site $n$ carries an $s$ orbital with amplitude $c_n$ and energy $E_s$, the same on all metals. Between metals $n$ and $n+1$ lies one oxygen $p$ orbital with amplitude $p_n$ and energy $E_{p,n}<E_s$. It couples to both neighbours with the same strength $t_n>0$. Because a $p$ orbital is odd, the signs are opposite: $+t_n$ to the left, $-t_n$ to the right. The $t_n$ vary at random from one oxygen to the next, and the $E_{p,n}$ may vary too. Orbitals are orthogonal, and direct metal--metal hopping is absent for now. The amplitude equations are
\begin{align}
(E-E_s)\,c_n &= t_n p_n - t_{n-1}p_{n-1}, \label{c}\\
(E-E_{p,n})\,p_n &= t_n\,(c_n-c_{n+1}). \label{p}
\end{align}
Solve (\ref{p}) for $p_n$ and insert it, with its counterpart for $p_{n-1}$, into (\ref{c}). With $K_n(E)=t_n^2/(E-E_{p,n})$,
\begin{equation}
(E-E_s)c_n=K_n(c_n-c_{n+1})+K_{n-1}(c_n-c_{n-1}). \label{down}
\end{equation}
The sign of the last term follows from $-K_{n-1}(c_{n-1}-c_n)=K_{n-1}(c_n-c_{n-1})$. No approximation has been made. The hopping between $n$ and $n+1$ is $-K_n$, and the on-site shift is $K_n+K_{n-1}$: the same random numbers appear in both. At the energy $E_s$ the effective hopping has the size
\begin{equation}
J_n=K_n(E_s)=\frac{t_n^2}{E_s-E_{p,n}} .
\end{equation}

\section{The band bottom does not move}

Close $N$ metals and $N$ oxygens into a ring, multiply (\ref{down}) by $c_n^*$ and sum over $n$. Shifting the index by one in the second term gives
\begin{align}
(E-E_s)\sum_n|c_n|^2
&=\sum_n K_n\big[c_n^*(c_n-c_{n+1})+c_{n+1}^*(c_{n+1}-c_n)\big]\nonumber\\
&=\sum_n K_n|c_{n+1}-c_n|^2. \label{form}
\end{align}
For $E$ above all oxygen levels every $K_n$ is positive, so $E\ge E_s$. There is no state between the highest oxygen level and $E_s$. The value $E=E_s$ requires all $c_n$ to be equal; then (\ref{p}) gives $p_n=0$, and (\ref{c}) is satisfied. The bottom state is therefore uniform on the metals and absent from the oxygens, whatever the $t_n$. The two neighbours drive each oxygen with equal and opposite strength, and the drives cancel.

If all oxygen levels are equal, with $\Delta=E_s-E_p$ and $\varepsilon=E-E_s$, then (\ref{p}) and (\ref{form}) give
\begin{equation}
(\Delta+\varepsilon)^2\sum_n|p_n|^2=\sum_n t_n^2|c_{n+1}-c_n|^2=\varepsilon(\Delta+\varepsilon)\sum_n|c_n|^2 .
\end{equation}
Hence $\sum|p_n|^2/\sum|c_n|^2=\varepsilon/(\Delta+\varepsilon)$, and the oxygen share of the norm is $\varepsilon/(\Delta+2\varepsilon)$. Near its bottom the band is almost purely metal $s$.

\section{The mass}

Repeat the $N$-metal cell periodically. Its length is $N\bar a$, with $\bar a$ the mean metal spacing; individual spacings may differ. A Bloch state obeys $c_{N+1}=e^{i\theta}c_1$ with $\theta=kN\bar a$. Equation (\ref{form}) still holds, since the phases cancel in the boundary term.

The bottom level is nondegenerate at $\theta=0$. Reversing $\theta$ turns the Hamiltonian into its complex conjugate, with the same spectrum. So $E$ is smooth and even in $\theta$, and $E-E_s$ starts at order $\theta^2$. Write
\begin{equation}
c_n=1+i\theta x_n+O(\theta^2),\qquad \delta_n=x_{n+1}-x_n,\qquad \sum_{n=1}^N\delta_n=1 .
\end{equation}
The last relation is the Bloch condition at first order. At that order the left side of (\ref{down}) vanishes and $K_n$ may be replaced by $J_n$, so
\begin{equation}
J_n\delta_n=J_{n-1}\delta_{n-1}=F,\qquad F=\Big(\sum_n 1/J_n\Big)^{-1}.
\end{equation}
The probability current is the same through every link, and a weak link must carry a larger phase step. Put $\delta_n=F/J_n$ into (\ref{form}):
\begin{equation}
N(E-E_s)=\theta^2\sum_n J_n\frac{F^2}{J_n^2}=\theta^2F^2\sum_n\frac1{J_n}=\frac{\theta^2}{\sum_n1/J_n}.
\end{equation}
Corrections are of order $\theta^4$, including those from the energy dependence of $K_n$. Define $1/J_h=\langle 1/J\rangle$, the average over links, so that $\sum_n1/J_n=N/J_h$. Then
\begin{equation}
E-E_s=J_h\frac{\theta^2}{N^2}=J_h(k\bar a)^2,\qquad
m^*=\frac{\hbar^2}{2J_h\bar a^2}=\frac{\hbar^2}{2\bar a^2}\Big\langle\frac1J\Big\rangle. \label{mass}
\end{equation}
Links add like resistors in series, and their order is irrelevant.

The arithmetic mean results if the phase is forced to advance evenly, $\delta_n=1/N$, which violates current conservation. For weak disorder with equal oxygen levels, write $t=\bar t(1+x)$ with $\langle x\rangle=0$. To second order,
\begin{equation}
\langle t^{-2}\rangle\simeq\bar t^{-2}(1+3\langle x^2\rangle),\qquad
\langle t^{2}\rangle=\bar t^{2}(1+\langle x^2\rangle).
\end{equation}
At fixed mean coupling, disorder raises the true mass by the fraction $3\langle x^2\rangle$, whereas the arithmetic mean would lower it by about $\langle x^2\rangle$.

\section{Worked example}

Take $\Delta=3.0$ eV, spacing $a=0.33$ nm and $t$ uniform between $t_1=1.4$ and $t_2=2.4$ eV. Then
\begin{equation}
\Big\langle\frac1{t^2}\Big\rangle=\frac{1}{t_2-t_1}\Big(\frac1{t_1}-\frac1{t_2}\Big)=\frac1{t_1t_2},\qquad
J_h=\frac{t_1t_2}{\Delta}=\frac{3.36}{3.0}=1.12\ \text{eV}.
\end{equation}
With $\hbar^2/2m_e=0.0381$ eV\,nm$^2$,
\begin{equation}
\frac{m^*}{m_e}=\frac{0.0381}{1.12\times0.33^2}=0.312,\qquad m^*=2.85\times10^{-31}\ \text{kg}.
\end{equation}
The arithmetic mean, 1.23 eV, would give $0.284\,m_e$, and an ordered chain at the mean coupling 1.9 eV has $0.291\,m_e$. Disorder thus raises the mass by 7\% relative to the ordered chain. The weak-disorder rule agrees: $\langle x^2\rangle=(1/12)/1.9^2=0.023$, and three times this is 0.07.

A direct test used a 60-metal cell with couplings drawn from this distribution, oxygen levels spread by $\pm0.4$ eV and spacings by $\pm10\%$. Diagonalizing the full metal--oxygen Hamiltonian at a total phase of 0.05 gave $0.3115\,m_e$, and (\ref{mass}) with the same random numbers gives $0.3115\,m_e$. The arithmetic mean gives $0.281\,m_e$.

One weak link shows how strongly the average of $1/J$ responds to a single small coupling. Reducing a single coupling of this cell to 0.2 eV raises the mass to $0.727\,m_e$. With round values, that link has $1/J=3.0/0.04=75$ eV$^{-1}$ and adds $(0.0381/0.33^2)\times75/60=0.44$ to $m^*/m_e$. The actual increase is 0.42. The difference comes from the link's own oxygen level, from the cell's mean spacing, and from the small $1/J$ that the link had before its coupling was reduced. This larger mass holds only while the phase step across the weak link itself is small, that is, within the lowest miniband of the repeated cell, which ends near 0.7 meV. At $k_BT$ (300 K) the step would have to be about 13 rad, and the link cuts the chain instead. With one such link every 60 sites there are about 3 states per cell below $k_BT$, close to the 2.9 of the chain without weak links and well below the 4.5 that the larger mass would give. If the probability density of $t$ stays above zero as $t\to0$, then $\langle1/t^2\rangle$ diverges and the infinite chain has no finite mass.

\section{The infinite random chain}

Without periodic repetition there is no Bloch wave number. The mass then has its meaning through the number of states near the edge. Take equal oxygen levels and define $u_n=t_{n-1}p_{n-1}$. Equations (\ref{c}) and (\ref{p}) become
\begin{equation}
u_{n+1}=u_n+\varepsilon c_n,\qquad
c_{n+1}=c_n-\frac{\Delta+\varepsilon}{t_n^2}\,u_{n+1}. \label{transfer}
\end{equation}
Near the edge $c$ and $u$ change little over many sites, so $1/t_n^2$ acts through its average. Treating $n$ as continuous,
\begin{equation}
\frac{d^2c}{dn^2}=-\kappa^2c,\qquad \kappa^2=\varepsilon(\Delta+\varepsilon)\Big\langle\frac1{t^2}\Big\rangle .
\end{equation}
For $\varepsilon\ll\Delta$ this is $\varepsilon=J_h\kappa^2$, the law (\ref{mass}) with $\kappa=ka$. The metal equation is a nearest-neighbour chain, whose successive states each have one more node. A node appears every $\pi/\kappa$ sites, so a chain of $N$ metals has about $N\kappa/\pi$ conduction states below $\varepsilon$.

At $\varepsilon=k_BT=0.02585$ eV (300 K), $\kappa=\sqrt{0.02585\times3.026\times0.2976}=0.153$. For 6000 metals the prediction is 291 states; a count of the eigenvalues of one random chain gave 293. The arithmetic mean predicts 278. The oxygen share of these states at $k_BT$ is 0.85\%.

\section{Localization near the edge}

States of the infinite chain above $E_s$ are localized. The decay rate $\gamma$ per site tells whether a mass is still useful: the wave must oscillate many times before it decays, $\kappa\gg\gamma$. Scale the variables as $C=\sqrt{\varepsilon}\,c$ and $U=\sqrt{B}\,u$ with $B=(\Delta+\varepsilon)\langle1/t^2\rangle$, so that $\kappa^2=\varepsilon B$. Write $1/t_n^2=\langle1/t^2\rangle(1+\eta_n)$. Then (\ref{transfer}) reads
\begin{equation}
U_{n+1}=U_n+\kappa C_n,\qquad C_{n+1}=C_n-\kappa(1+\eta_n)U_{n+1}.
\end{equation}
For small $\kappa$ the part without $\eta_n$ is a rotation by $\kappa$ in the $(C,U)$ plane, which causes no growth. The random part is a shear of strength $s=-\kappa\eta_n$. For weak disorder the vector turns through many angles before its length changes, so the growth can be averaged over a uniform angle $\varphi$.

A matrix of unit determinant has singular values $\sigma$ and $1/\sigma$, and stretches a unit vector to the length $|\sigma\cos\varphi+i\sigma^{-1}\sin\varphi|$. This equals $|A+De^{-2i\varphi}|$ with $A=(\sigma+1/\sigma)/2$ and $D=(\sigma-1/\sigma)/2$. Since $|D|<A$, the power series of $\ln(1+De^{-2i\varphi}/A)$ contains only oscillating terms, and the mean logarithm of the length is $\ln A$. For a shear, the sum of the squared matrix elements gives $\sigma^2+\sigma^{-2}=2+s^2$, hence $4A^2=4+s^2$ and
\begin{equation}
\ln A=\tfrac12\ln\!\Big(1+\frac{s^2}{4}\Big)\simeq\frac{s^2}{8}.
\end{equation}
With $\langle\eta^2\rangle=\mathrm{Var}(1/t^2)/\langle1/t^2\rangle^2$,
\begin{equation}
\gamma\simeq\frac{\kappa^2\langle\eta^2\rangle}{8}=\frac{\varepsilon(\Delta+\varepsilon)\,\mathrm{Var}(1/t^2)}{8\,\langle1/t^2\rangle}. \label{gamma}
\end{equation}
Since $\gamma\propto\varepsilon$ but $\kappa\propto\sqrt\varepsilon$, the ratio $\kappa/\gamma$ grows without limit toward the edge. For this kind of disorder the mass is therefore best defined close to the band edge.

For the example, $\mathrm{Var}(1/t^2)=0.00879$ eV$^{-4}$ gives $\gamma=2.89\times10^{-4}$ at $k_BT$. Transfer along random chains gave $2.88\times10^{-4}$, a localization length $a/\gamma$ of about 1.1 $\mu$m against a wavelength of 14 nm. At $4k_BT$ the transfer result, $1.22\times10^{-3}$, lies 3\% above the formula. Most of this is a lattice correction. The ordered step conserves $C^2+U^2+\kappa CU$ rather than $C^2+U^2$; measuring length by that form divides $s^2$ by $1-\kappa^2/4$, which is an increase of 2.4\% at $\kappa^2=0.096$.

\section{When the assumptions fail}

\subsection*{Unequal couplings of one oxygen}

Let the left and right couplings be $t_ne^{\zeta_n/2}$ and $t_ne^{-\zeta_n/2}$, with $\zeta_n$ random, of zero mean and spread $\sigma_\zeta$. Now define $u_n=t_{n-1}e^{-\zeta_{n-1}/2}p_{n-1}$, the right coupling of oxygen $n-1$ times its amplitude. The metal equation becomes $t_ne^{\zeta_n/2}p_n=u_n+\varepsilon c_n$, and with the oxygen equation this gives
\begin{equation}
u_{n+1}=e^{-\zeta_n}(u_n+\varepsilon c_n),\qquad
c_{n+1}=e^{\zeta_n}c_n-\frac{\Delta+\varepsilon}{t_n^2}(u_n+\varepsilon c_n).
\end{equation}
At $\varepsilon=0$ and $u=0$, $\ln c_n$ performs a random walk, so the uniform bottom state is gone. On a ring the walk generally fails to close, and the bottom rises above $E_s$; it rose by 0.06 meV in a 60-metal ring with $\sigma_\zeta=0.10$. The rise comes from closing the ring: an open chain that ends in metals keeps a state at exactly $E_s$, with $u=0$ throughout. The extra matrix has singular values $e^{\pm\zeta_n}$. At energies well above the edge scale estimated below, where the angle is still nearly uniform, it adds $\langle\ln\cosh\zeta\rangle\simeq\sigma_\zeta^2/2$ to $\gamma$. At $k_BT$ this gives $\gamma=5.29\times10^{-3}$, confirmed by transfer, and the localization length falls to 62 nm. The walk becomes of order one after $1/\sigma_\zeta^2$ sites. As a scaling estimate, the harmonic-mean law therefore fails below $J_h\sigma_\zeta^4\approx0.1$ meV.

\subsection*{Unequal metal levels}

A level shift $v_n$ of spread $s_v$ replaces $\varepsilon c_n$ by $(\varepsilon-v_n)c_n$ in (\ref{transfer}). This is a shear of strength $-v_n\sqrt{B/\varepsilon}$, which adds
\begin{equation}
\frac{s_v^2B}{8\varepsilon}=\frac{s_v^2(\Delta+\varepsilon)\langle1/t^2\rangle}{8\varepsilon}
\end{equation}
to $\gamma$. This term grows toward the edge, but the formula holds only while $\varepsilon$ is well above the smearing estimated below; closer to the edge it overstates $\gamma$. For $s_v=0.02$ eV the total at $k_BT$ is $2.03\times10^{-3}$; transfer gave $2.06\times10^{-3}$, a length of 161 nm. Over $\ell$ sites the mean level fluctuates by $s_v/\sqrt\ell$, while confinement costs about $J_h/\ell^2$. The two are equal at $\ell=(J_h/s_v)^{2/3}$, where both are $(s_v^4/J_h)^{1/3}$. This estimate of the smeared edge is 5 meV here and reaches $k_BT$ at $s_v\approx0.07$ eV. Dropping the correlated on-site shifts in (\ref{down}), while keeping random hoppings, introduces such a disorder artificially.

\subsection*{Direct metal--metal hopping}

A uniform hopping $-\tau$ contributes
\begin{equation}
-\tau(c_{n+1}+c_{n-1})=-2\tau c_n+\tau(c_n-c_{n+1})+\tau(c_n-c_{n-1}).
\end{equation}
With equal oxygen levels and $2\tau<\Delta$, the bottom moves to $E_s-2\tau$, and $J_n$ becomes $t_n^2/(\Delta-2\tau)+\tau$, still averaged harmonically. For $\tau=0.1$ eV at unchanged $t$ and $\Delta$, the mass drops from 0.312 to $0.267\,m_e$, or by 14\%. If $\tau$ varies between links, its on-site part acts as metal-level disorder.

\subsection*{Energies above the bottom}

An ordered chain with the same $J_h$ obeys $\varepsilon(\Delta+\varepsilon)=2\Delta J_h(1-\cos ka)$. Differentiation gives $(\Delta+2\varepsilon)\,d\varepsilon/dk=2a\Delta J_h\sin ka$, so the momentum mass is
\begin{equation}
\frac{\hbar^2k}{d\varepsilon/dk}=m^*\Big(1+\frac{2\varepsilon}{\Delta}\Big)\frac{ka}{\sin ka},
\end{equation}
which is 2\% above $m^*$ at $k_BT$.

\section{Beside real amorphous oxides}

The parameters were chosen in the rough regime of amorphous indium-based oxides, where masses near $0.3\,m_e$ are typical; the agreement is built in and is no prediction. Using $m^*$ as an isotropic three-dimensional mass, an electron density of $10^{19}$ cm$^{-3}$ exceeds the effective density of states at 300 K, $4.4\times10^{18}$ cm$^{-3}$. The electrons are then moderately degenerate, with a Fermi energy of 54 meV at zero temperature and a mass there 4\% above $m^*$. Real glasses also break the assumption that each oxygen couples equally to its neighbours, since the bond lengths differ. If the two couplings were drawn independently from the example's range, $\sigma_\zeta^2\approx2\langle x^2\rangle=0.046$. At $k_BT$ the formula then gives $\gamma\approx0.023$ and a localization length of about 14 nm instead of 1.1 $\mu$m; the accompanying change of mass is not computed here. A real network also offers paths around a weak link, so the chain overstates the damage of a single bad bond. The model also assumes straight links and a single $p$ orbital on each oxygen. In a bent link the drives of the two metals on the oxygen $p$ orbitals no longer cancel, and on an oxygen $s$ orbital, which is even, they add. Either effect shifts the metal levels by amounts that vary from link to link. This acts as metal-level disorder and can destroy the harmonic-mean law even when both couplings of each oxygen are equal. Orbital overlap and phonons are left out as well. The rule to average $1/J$ therefore belongs to chain-like models with straight links, one $p$ orbital per oxygen, equal metal levels and nearly symmetric oxygens, at energies low enough that the phase step across even the weakest link is small; it is not a recipe for the mass of a real amorphous oxide. The numerical output lists the values used.

\section*{Computed results}
\begin{verbatim}
hbar^2/(2 m_e): 0.038100 eV nm^2
temperature: 300 K
thermal energy kT: 0.02585 eV
metal level minus oxygen level: 3.0 eV
smallest coupling t: 1.4 eV
largest coupling t: 2.4 eV
metal spacing: 0.33 nm
mean of 1/t^2: 0.29762 eV^-2
variance of 1/t^2: 0.008787 eV^-4
harmonic mean of J: 1.1200 eV
arithmetic mean of J: 1.2311 eV
J of ordered chain at mean t: 1.2033 eV
mass, harmonic mean: 0.3124 m_e
mass, harmonic mean: 2.846e-31 kg
mass, arithmetic mean (wrong): 0.2842 m_e
mass, ordered chain at mean t: 0.2907 m_e
supercell metals: 60
supercell mass, diagonalized: 0.31146 m_e
supercell mass, harmonic formula: 0.31146 m_e
supercell mass, arithmetic formula: 0.28090 m_e
weak-link coupling: 0.2 eV
supercell mass with weak link, diagonalized: 0.7272 m_e
supercell mass with weak link, formula: 0.7271 m_e
long chain metals: 6000
states below kT, counted: 293
states below kT, harmonic mean: 291.4
states below kT, arithmetic mean: 277.9
k a at kT: 0.1526
wavelength at kT: 13.6 nm
oxygen weight at kT: 0.85 percent
decay rate at kT, transfer matrix: 2.881e-04 per site
decay rate at kT, formula: 2.887e-04 per site
decay rate at 4 kT, transfer matrix: 1.216e-03 per site
decay rate at 4 kT, formula: 1.184e-03 per site
localization length at kT: 1145 nm
spread of ln(left/right coupling): 0.10
decay rate, unequal couplings: 5.287e-03 per site
same, formula: 5.289e-03 per site
localization length, unequal couplings: 62 nm
edge scale, unequal couplings: 0.112 meV
supercell bottom lifted by: 0.0565 meV
spread of metal levels: 0.02 eV
decay rate, metal-level disorder: 2.055e-03 per site
same, formula: 2.030e-03 per site
localization length, metal-level disorder: 161 nm
edge scale, metal levels: 5.23 meV
metal-level spread with edge scale kT: 0.066 eV
direct metal-metal hopping: 0.1 eV
mass with direct hopping: 0.2673 m_e
electron density: 1.0e+19 cm^-3
effective density of states (3D): 4.38e+18 cm^-3
Fermi energy at zero temperature (3D): 0.0542 eV
mass rise at kT, nonparabolic: 2.12 percent
mass rise at Fermi energy: 4.47 percent
\end{verbatim}
